**Geometric gain and excess noise of an electron-only avalanche**

One electron crosses a layer of width $W$ in which only electrons ionise, with coefficient $\alpha$ per unit path. The number $n$ of electrons leaving follows $P(n)=p(1-p)^{n-1}$ with $p=e^{-\alpha W}$, so the mean gain is $M=e^{\alpha W}$ and the excess noise factor is $F=\langle n^2\rangle/\langle n\rangle^2=2-1/M$. The program asserts these formulas against a matrix-exponential solution of the birth equations and against 200,000 simulated avalanches. For $\alpha W=2.4$ the formulas give $M=11.02$ and $F=1.909$, and the simulation gives 11.05 and 1.911. Further assertions cover the share of the variance settled early in the layer, the charge noise for Poisson primaries, a position-dependent $\alpha$, ionising holes, a dead space, absorption inside the layer and the tunnelling exponent. For the InAs example with rough parameters, a dead space of 0.20 µm at the same mean gain lowers $F$ to 1.65. The dark currents, the tunnel current and the field change from residual doping are printed as estimates of size and are not tested. The diffusion dark current assumes an outer p contact that removes electrons, and it depends strongly on that contact and on the electron lifetime in the p layer. The absorption case instead assumes that every electron released by light in the p layer reaches the avalanche layer.

## Numerical verification

```python
"""
Result under test: one electron enters a layer of width W in which only
electrons ionise, with constant coefficient alpha per unit path.
The number n of electrons leaving is geometric,
    P(n) = p (1-p)^(n-1),  p = exp(-alpha W),
with mean M = exp(alpha W) and excess noise factor
    F = <n^2>/<n>^2 = 2 - 1/M.
Lengths are in micrometres and alpha in 1/micrometre unless a name says
otherwise. k = (hole coefficient)/(electron coefficient).
Dead space = path an electron must travel before it can ionise.
The example is a cooled InAs electron-avalanche photodiode with rough values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
TRIALS = 200000


def avalanche(a, b, width, dead=0.0, start=None, mark=0.0):
    """Follow every carrier; return final counts and counts at depth mark."""
    total = np.ones(TRIALS)
    early = np.ones(TRIALS)
    owner = np.arange(TRIALS)
    pos = np.zeros(TRIALS) if start is None else start.copy()
    sign = np.ones(TRIALS)              # +1 electron, -1 hole
    while owner.size:
        rate = np.where(sign > 0, a, max(b, 1e-300))
        path = dead + rng.exponential(size=owner.size) / rate
        new = pos + sign * path
        hit = (new > 0) & (new < width)
        owner, pos, sign = owner[hit], new[hit], sign[hit]
        total += np.bincount(owner, minlength=TRIALS)
        early += np.bincount(owner[pos < mark], minlength=TRIALS)
        one = np.ones(owner.size)
        owner = np.concatenate([owner, owner, owner])
        pos = np.concatenate([pos, pos, pos])
        sign = np.concatenate([sign, one, -one])
    return total, early


def noise_factor(counts):
    return np.mean(counts**2) / np.mean(counts)**2


def master_probabilities(exponent, size=400):
    """Solve the birth equations by matrix exponentiation."""
    n = np.arange(1, size + 1)
    generator = np.diag(-n.astype(float)) + np.diag(n[:-1].astype(float), -1)
    return n, expm(exponent * generator)[:, 0]


def dead_space_moments(a, dead, width, steps=1200):
    """First two moments of the gain from delay equations."""
    h = width / steps
    lag = int(round(dead / h))
    assert lag >= 1 and abs(lag * h - dead) < 1e-9
    g1 = np.ones(steps + 1)             # electron already able to ionise
    g2 = np.ones(steps + 1)
    for i in range(steps):
        u = g1[i - lag] if i >= lag else 1.0
        v = g1[i + 1 - lag] if i + 1 >= lag else 1.0
        u2 = g2[i - lag] if i >= lag else 1.0
        v2 = g2[i + 1 - lag] if i + 1 >= lag else 1.0
        keep, norm = 1 - a * h / 2, 1 + a * h / 2
        g1[i + 1] = (g1[i] * keep + a * h * (u + v)) / norm
        g2[i + 1] = (g2[i] * keep + a * h * (u2 + v2 + u*u + v*v)) / norm
    return g1[steps - lag], g2[steps - lag]


# ---- example inputs (rough typical values for InAs) ----
alpha_cm = 4000.0                       # 1/cm
alpha = alpha_cm * 1e-4                 # 1/um
W = 6.0                                 # um
field_kVcm = 20.0
field = field_kVcm * 1e5                # V/m
photo_nA = 1000.0
diameter_um = 100.0
threshold_eV = 0.40
k_trial = 0.01
absorption_cm = 1.0e4                   # 1/cm, near 1550 nm
p_layer = 2.0                           # um
doping_cm3 = 1.0e14
permittivity = 15.0
mass_e, mass_h = 0.023, 0.41            # free-electron masses
gap_eV = {200: 0.39, 295: 0.355}
mobility_cm = 5000.0                    # cm2/Vs, electrons in the p layer
acceptors_cm3 = 1.0e18
lifetime_us = 1.0                       # generation lifetime
lattice_nm = 0.606

# ---- main result ----
M = np.exp(alpha * W)
p = 1 / M
F = 2 - 1 / M
for exponent in (0.5, 1.5, alpha * W):
    n, prob = master_probabilities(exponent)
    q0 = np.exp(-exponent)
    assert np.max(np.abs(prob - q0 * (1 - q0)**(n - 1))) < 1e-9
    mean, second = np.sum(n * prob), np.sum(n**2 * prob)
    assert abs(mean - np.exp(exponent)) < 1e-6
    assert abs(second / mean**2 - (2 - np.exp(-exponent))) < 1e-6

s = 0.7
flow = solve_ivp(lambda x, g: alpha * (g*g - g), (0, W), [s],
                 rtol=1e-10, atol=1e-12).y[0, -1]
assert abs(flow - p * s / (1 - (1 - p) * s)) < 1e-8
assert abs(flow - np.sum(prob * s**n)) < 1e-8

depth = 1 / alpha
gains, early = avalanche(alpha, 0.0, W, mark=depth)
F_sim = noise_factor(gains)
assert abs(gains.mean() - M) < 0.12     # about five standard errors
assert abs(F_sim - F) < 0.04
for m in (1, 2, 5, 11, 22):
    assert abs(np.mean(gains == m) - p * (1 - p)**(m - 1)) < 0.004
share = (1 - np.exp(-alpha * depth)) / (1 - 1 / M)
share_sim = np.corrcoef(gains, early)[0, 1]**2
assert abs(share_sim - share) < 0.02

# position-dependent coefficient: only its integral matters
small = np.arange(1, 61)


def varying(u, y):
    rate = 1.2 + 1.8 * u**2
    gain_in = np.concatenate([[0.0], small[:-1] * y[:-1]])
    return rate * (gain_in - small * y)


first = np.zeros(60)
first[0] = 1.0
end = solve_ivp(varying, (0, 1), first, rtol=1e-8, atol=1e-11).y[:, -1]
total_exponent = quad(lambda u: 1.2 + 1.8 * u**2, 0, 1)[0]
pv = np.exp(-total_exponent)
assert np.max(np.abs(end - pv * (1 - pv)**(small - 1))) < 1e-6

# Poisson primaries: variance of the collected charge per time window
windows, primaries = 40000, 20.0
number = rng.poisson(primaries, windows)
number = number[number > 0]             # an empty window is very improbable
drawn = rng.choice(gains, number.sum())
charge = np.add.reduceat(drawn, np.cumsum(number) - number)
charge_ratio = charge.var() / (primaries * M**2 * F)
assert abs(charge_ratio - 1) < 0.06
noise_pA = np.sqrt(2 * sc.e * photo_nA * 1e-9 * M**2 * F) * 1e12
quiet_pA = np.sqrt(2 * sc.e * photo_nA * 1e-9) * M * 1e12


# ---- neglected effect: hole ionisation ----
def two_carrier(k, exponent):
    gain = (1 - k) / (np.exp(-(1 - k) * exponent) - k)
    return gain, k * gain + (1 - k) * (2 - 1 / gain)


M_test, F_test = two_carrier(0.1, 1.5)
both, _ = avalanche(1.5, 0.15, 1.0)
assert abs(both.mean() - M_test) < 0.08
assert abs(noise_factor(both) - F_test) < 0.07
M_k, F_k = two_carrier(k_trial, alpha * W)

# ---- neglected effect: dead space, at the same mean gain ----
dead_ballistic = threshold_eV / field * 1e6
dead_rows = []
for dead in (dead_ballistic, 3 * dead_ballistic):
    a_star = brentq(lambda a: dead_space_moments(a, dead, W)[0] - M, 0.3, 2)
    m1, m2 = dead_space_moments(a_star, dead, W)
    F_dead = m2 / m1**2
    sim, _ = avalanche(a_star, 0.0, W, dead=dead)
    assert abs(sim.mean() - M) < 0.12
    assert abs(noise_factor(sim) - F_dead) < 0.04
    dead_rows.append((dead, a_star * 1e4, F_dead))

# ---- neglected effect: light absorbed inside the layer ----
A = absorption_cm * 1e-4
absorbed = 1 - np.exp(-A * (p_layer + W))
edge = (1 - np.exp(-A * p_layer)) / absorbed


def birth_average(power):
    def local(x):
        g = np.exp(alpha * (W - x))
        value = g if power == 1 else 2 * g*g - g
        return value * A * np.exp(-A * (p_layer + x)) / absorbed
    at_edge = M if power == 1 else 2 * M*M - M
    return edge * at_edge + quad(local, 0, W)[0]


M_mix = birth_average(1)
F_mix = birth_average(2) / M_mix**2
photon_depth = -np.log(1 - absorbed * rng.random(TRIALS)) / A
mixed, _ = avalanche(alpha, 0.0, W, start=np.maximum(photon_depth-p_layer, 0))
assert abs(mixed.mean() - M_mix) < 0.12
assert abs(noise_factor(mixed) - F_mix) < 0.04

# ---- neglected effect: band-to-band tunnelling at 200 K ----
gap_J = gap_eV[200] * sc.e
m_e = mass_e * sc.m_e
wkb = np.pi * np.sqrt(m_e / 2) * gap_J**1.5 / (2 * sc.hbar * sc.e * field)


def kappa(energy_eV):
    inside = max(gap_eV[200]**2 / 4 - energy_eV**2, 0.0) * sc.e**2
    return np.sqrt(2 * m_e * inside / gap_J) / sc.hbar


wkb_quad = 2 * quad(kappa, -gap_eV[200]/2, gap_eV[200]/2)[0] / field
assert abs(wkb_quad / wkb - 1) < 1e-6
area_m2 = np.pi * (diameter_um * 1e-6)**2 / 4
lattice = lattice_nm * 1e-9
valence_density = 32 / lattice**3       # eight per pair of atoms
attempts = sc.e * field * lattice / sc.h
tunnel_nA = (sc.e * valence_density * attempts * np.exp(-wkb)
             * W * 1e-6 * area_m2 * 1e9)

# ---- neglected effect: primary dark current ----
dark = {}
for T, gap in gap_eV.items():
    kT = sc.k * T
    states = 2 * (2 * np.pi * sc.m_e * kT / sc.h**2)**1.5
    ni = states * (mass_e * mass_h)**0.75 * np.exp(-gap * sc.e / (2 * kT))
    diffusion = mobility_cm * 1e-4 * kT / sc.e
    j_diff = sc.e * diffusion * ni**2 / (acceptors_cm3*1e6 * p_layer*1e-6)
    j_gen = sc.e * ni * W * 1e-6 / (lifetime_us * 1e-6)
    dark[T] = (ni * 1e-6, j_diff * area_m2 * 1e9, j_gen * area_m2 * 1e9)

# ---- neglected effect: field slope from residual doping ----
slope_kVcm = (sc.e * doping_cm3 * 1e6 * W * 1e-6
              / (permittivity * sc.epsilon_0)) * 1e-5

print(f"alpha = {alpha_cm:.0f} cm^-1, W = {W:.1f} um")
print(f"field = {field_kVcm:.1f} kV/cm, voltage = {field*W*1e-6:.1f} V")
print(f"alpha W = {alpha*W:.3f}, p = {p:.4f}")
print(f"mean gain M: formula {M:.3f}, simulated {gains.mean():.3f}")
print(f"noise factor F: formula {F:.4f}, simulated {F_sim:.4f}")
print(f"standard deviation of n = {np.sqrt(M*M-M):.3f}")
for m in (1, 2, 5, 11, 22):
    print(f"P({m}): formula {p*(1-p)**(m-1):.4f}, "
          f"simulated {np.mean(gains == m):.4f}")
print(f"P(n > 22): formula {(1-p)**22:.4f}, "
      f"simulated {np.mean(gains > 22):.4f}")
print(f"variance share settled before {depth:.2f} um: "
      f"formula {share:.4f}, simulated {share_sim:.4f}")
print(f"charge variance, simulated/formula = {charge_ratio:.4f}")
print(f"primary photocurrent = {photo_nA:.0f} nA")
print(f"multiplied photocurrent = {photo_nA*M:.0f} nA")
print(f"low-frequency noise density = {noise_pA:.3f} pA/sqrt(Hz)")
print(f"low-frequency noise density if F were 1 = {quiet_pA:.3f} pA/sqrt(Hz)")
print(f"varying alpha test: integral = {total_exponent:.3f}, "
      f"largest error in P = {np.max(np.abs(end-pv*(1-pv)**(small-1))):.1e}")
print(f"hole test k=0.1, alpha W=1.5: M formula {M_test:.3f}, "
      f"simulated {both.mean():.3f}")
print(f"hole test: F formula {F_test:.3f}, simulated {noise_factor(both):.3f}")
print(f"trial k = {k_trial:.2f} at example alpha: M = {M_k:.3f}, F = {F_k:.4f}")
print(f"ionisation threshold = {threshold_eV:.2f} eV")
for dead, a_star_cm, F_dead in dead_rows:
    print(f"dead space {dead:.2f} um, same M: coefficient after it "
          f"{a_star_cm:.0f} cm^-1, F = {F_dead:.4f}")
print(f"absorption = {absorption_cm:.0f} cm^-1, p layer = {p_layer:.1f} um")
print(f"fraction of absorbed light in p layer = {edge:.4f}")
print(f"with absorption in the layer: M = {M_mix:.3f}, F = {F_mix:.4f}")
print(f"electron mass = {mass_e:.3f} m0, hole mass = {mass_h:.2f} m0")
print(f"tunnelling exponent at 200 K = {wkb:.2f}")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"direct tunnel current at mean field, estimate = {tunnel_nA:.1e} nA")
print(f"diode diameter = {diameter_um:.0f} um")
print(f"p-layer electron mobility = {mobility_cm:.0f} cm2/Vs")
print(f"acceptors = {acceptors_cm3:.1e} cm^-3")
print(f"generation lifetime = {lifetime_us:.1f} us")
for T, (ni_cm, diff_nA, gen_nA) in dark.items():
    print(f"{T} K: gap {gap_eV[T]:.3f} eV, ni = {ni_cm:.2e} cm^-3")
    print(f"{T} K primary dark current: diffusion {diff_nA:.3g} nA, "
          f"generation {gen_nA:.3g} nA")
print(f"residual doping = {doping_cm3:.1e} cm^-3, "
      f"relative permittivity = {permittivity:.1f}")
print(f"field change across layer = {slope_kVcm:.2f} kV/cm")
print("no test failed")
```

Printed output:

```
alpha = 4000 cm^-1, W = 6.0 um
field = 20.0 kV/cm, voltage = 12.0 V
alpha W = 2.400, p = 0.0907
mean gain M: formula 11.023, simulated 11.054
noise factor F: formula 1.9093, simulated 1.9106
standard deviation of n = 10.511
P(1): formula 0.0907, simulated 0.0900
P(2): formula 0.0825, simulated 0.0819
P(5): formula 0.0620, simulated 0.0617
P(11): formula 0.0350, simulated 0.0349
P(22): formula 0.0123, simulated 0.0124
P(n > 22): formula 0.1234, simulated 0.1240
variance share settled before 2.50 um: formula 0.6952, simulated 0.6982
charge variance, simulated/formula = 1.0208
primary photocurrent = 1000 nA
multiplied photocurrent = 11023 nA
low-frequency noise density = 8.622 pA/sqrt(Hz)
low-frequency noise density if F were 1 = 6.240 pA/sqrt(Hz)
varying alpha test: integral = 1.800, largest error in P = 5.1e-11
hole test k=0.1, alpha W=1.5: M formula 5.652, simulated 5.646
hole test: F formula 2.206, simulated 2.197
trial k = 0.01 at example alpha: M = 11.939, F = 2.0165
ionisation threshold = 0.40 eV
dead space 0.20 um, same M: coefficient after it 4904 cm^-1, F = 1.6530
dead space 0.60 um, same M: coefficient after it 8001 cm^-1, F = 1.3025
absorption = 10000 cm^-1, p layer = 2.0 um
fraction of absorbed light in p layer = 0.8650
with absorption in the layer: M = 10.600, F = 1.9390
electron mass = 0.023 m0, hole mass = 0.41 m0
tunnelling exponent at 200 K = 74.31
lattice constant = 0.606 nm
direct tunnel current at mean field, estimate = 1.7e-15 nA
diode diameter = 100 um
p-layer electron mobility = 5000 cm2/Vs
acceptors = 1.0e+18 cm^-3
generation lifetime = 1.0 us
200 K: gap 0.390 eV, ni = 5.04e+12 cm^-3
200 K primary dark current: diffusion 0.138 nA, generation 38.1 nA
295 K: gap 0.355 eV, ni = 6.87e+14 cm^-3
295 K primary dark current: diffusion 3.78e+03 nA, generation 5.19e+03 nA
residual doping = 1.0e+14 cm^-3, relative permittivity = 15.0
field change across layer = 7.24 kV/cm
no test failed
```
